# The Löwdin–Shapiro Extremal Projector and Direct Generation of Coupled Angular-Momentum States: verification in Python

```python
"""Extremal projector of su(2), hbar = 1, all quantities dimensionless.

Result under test: on the weight space J0 = j (2j = 0, 1, 2, ...)
    P_j = sum_k (-1)^k (2j+1)! / (k! (2j+k+1)!) J-^k J+^k
is the orthogonal projector onto vectors annihilated by J+.
It generates coupled states |j m> of two or more angular momenta.
Jp, Jm, Jz: total raising, lowering and z matrices.
Product bases are ordered with each m descending from its maximum.
Independent references: diagonalization of J^2 and sympy's coefficients.
"""
from math import factorial, comb, sqrt
from fractions import Fraction
import numpy as np
from sympy import Rational
from sympy.physics.wigner import clebsch_gordan

TOL = 1e-9  # double precision with alternating sums of moderate size


def fact(x):
    n = int(round(x))
    assert abs(x - n) < 1e-12 and n >= 0
    return factorial(n)


def single(j):
    ms = j - np.arange(int(round(2 * j)) + 1)
    raising = np.diag(np.sqrt(j * (j + 1) - ms[1:] * (ms[1:] + 1)), 1)
    return raising, np.diag(ms)


def total(spins):
    dims = [int(round(2 * s)) + 1 for s in spins]
    size = int(np.prod(dims))
    Jp, Jz = np.zeros((size, size)), np.zeros((size, size))
    for i, s in enumerate(spins):
        left = np.eye(int(np.prod(dims[:i])))
        right = np.eye(int(np.prod(dims[i + 1:])))
        p, z = single(s)
        Jp += np.kron(np.kron(left, p), right)
        Jz += np.kron(np.kron(left, z), right)
    return Jp, Jp.T.copy(), Jz


def power(A, k):
    return np.linalg.matrix_power(A, k)


def coefficient(j, k):
    return Fraction((-1) ** k * fact(2 * j + 1),
                    factorial(k) * fact(2 * j + k + 1))


def weight_space(Jz, m):
    return np.diag((np.abs(np.diag(Jz) - m) < 1e-9).astype(float))


def series(Jp, j, kmax):
    return sum(float(coefficient(j, k)) * power(Jp.T, k) @ power(Jp, k)
               for k in range(kmax + 1))


def norm_factor(j, m):
    return sqrt(fact(j + m) / (fact(2 * j) * fact(j - m)))


def transfer(Jp, Jz, j, m, mprime, kmax):
    P = series(Jp, j, kmax) @ weight_space(Jz, j)
    return (norm_factor(j, m) * norm_factor(j, mprime)
            * power(Jp.T, int(round(j - m))) @ P
            @ power(Jp, int(round(j - mprime))))


def close(A, B):
    return np.allclose(A, B, rtol=0, atol=TOL)


# Operator tests, including systems with repeated multiplets
systems = [(1.5, 1.0), (2.0, 1.5), (1.0, 1.0, 0.5), (0.5,) * 5, (0.5,) * 4]
cases = 0
for spins in systems:
    Jp, Jm, Jz = total(spins)
    one = np.eye(len(Jz))
    jmax = sum(spins)
    kmax = int(round(2 * jmax))
    J2 = Jm @ Jp + Jz @ Jz + Jz
    values, vectors = np.linalg.eigh(J2)
    for k in range(1, 5):
        lhs = Jp @ power(Jm, k) - power(Jm, k) @ Jp
        rhs = k * power(Jm, k - 1) @ (2 * Jz - (k - 1) * one)
        assert close(lhs, rhs)
    j = jmax
    while j >= 0:
        W = weight_space(Jz, j)
        P = series(Jp, j, kmax) @ W
        chosen = vectors[:, np.abs(values - j * (j + 1)) < 1e-6]
        spectral = chosen @ chosen.T
        assert close(P, spectral @ W)
        assert close(Jp @ P, 0 * P) and close(P @ P, P) and close(P, P.T)
        rank = np.trace(W) - np.trace(weight_space(Jz, j + 1))
        assert abs(np.trace(P) - rank) < TOL
        product = W.copy()
        upper = j + 1
        while upper <= jmax + 1e-9:
            shift = upper * (upper + 1)
            product = (J2 - shift * one) @ product / (j * (j + 1) - shift)
            upper += 1
        assert close(P, product)
        for i in range(int(round(2 * j)) + 1):
            m = j - i
            T = transfer(Jp, Jz, j, m, m, kmax)
            assert close(T, spectral @ weight_space(Jz, m))
        cases += 1
        j -= 1


# Terminating sum obtained from the beta integral, in exact arithmetic
def rising(x, n):
    result = Fraction(1)
    for i in range(n):
        result *= x + i
    return result


for n in range(7):
    for b in range(1, 5):
        for c in range(b + 1, b + 5):
            direct = sum((-1) ** s * comb(n, s) * rising(b, s) / rising(c, s)
                         for s in range(n + 1))
            assert direct == rising(c - b, n) / rising(c, n)


# Two-momentum coefficients
def trial_norm2(j1, j2, j):
    return (fact(2 * j1) * fact(2 * j + 1)
            / (fact(j1 + j2 + j + 1) * fact(j + j1 - j2)))


def derived_cg(j1, j2, j, m1, m2):
    m = m1 + m2
    K = (fact(2 * j + 1) * fact(j1 + j2 - j)
         / (fact(j1 + j2 + j + 1) * fact(j + j1 - j2) * fact(j + j2 - j1)))
    S = 0.0
    for t in range(int(round(j - m)) + 1):
        if j1 - m1 - t < 0 or j2 - j + m1 + t < 0:
            continue
        S += ((-1) ** t * comb(int(round(j - m)), t)
              * fact(j1 + m1 + t) * fact(j2 + j - m1 - t)
              / (fact(j1 - m1 - t) * fact(j2 - j + m1 + t)))
    root = sqrt(K * fact(j1 - m1) * fact(j2 - m2)
                / (fact(j1 + m1) * fact(j2 + m2)))
    return (-1) ** int(round(j1 - m1)) * norm_factor(j, m) * root * S


def half(x):
    return Rational(int(round(2 * x)), 2)


def product_index(j1, j2, m1, m2):
    return int(round((j1 - m1) * (2 * j2 + 1) + j2 - m2))


compared = 0
largest_error = 0.0
for j1, j2 in [(1.5, 1.0), (1.0, 1.5), (2.0, 1.5), (1.0, 1.0)]:
    Jp, Jm, Jz = total((j1, j2))
    kmax = int(round(2 * (j1 + j2)))
    j = j1 + j2
    while j >= abs(j1 - j2):
        reference = {}
        for i in range(int(round(2 * j)) + 1):
            m = j - i
            vector = np.zeros(len(Jz))
            for a in range(int(round(2 * j1)) + 1):
                m1 = j1 - a
                m2 = m - m1
                if abs(m2) > j2:
                    continue
                value = float(clebsch_gordan(half(j1), half(j2), half(j),
                                             half(m1), half(m2), half(m)))
                error = abs(value - derived_cg(j1, j2, j, m1, m2))
                largest_error = max(largest_error, error)
                assert error < TOL
                vector[product_index(j1, j2, m1, m2)] = value
                compared += 1
            reference[m] = vector
        trial = np.zeros(len(Jz))
        trial[product_index(j1, j2, j1, j - j1)] = 1.0
        projected = series(Jp, j, kmax) @ trial
        assert abs(projected @ projected - trial_norm2(j1, j2, j)) < TOL
        assert close(projected / np.linalg.norm(projected), reference[j])
        for m in reference:
            for mp in reference:
                T = transfer(Jp, Jz, j, m, mp, kmax)
                assert close(T, np.outer(reference[m], reference[mp]))
        j -= 1

print("All quantities below are dimensionless (hbar = 1)")
print("Projector cases tested:", cases)
print("Coupling coefficients compared with sympy:", compared)
print(f"Largest coefficient difference below 1e-9: {largest_error < 1e-9}")

# Worked example: 3/2 and 1 coupled to 1/2
j1, j2, j = 1.5, 1.0, 0.5
Jp, Jm, Jz = total((j1, j2))
print(f"Example 1: j1 = {j1}, j2 = {j2}, j = {j}")
print("Trial: m1 = 1.5, m2 = -1.0")
for k in range(3):
    print(f"Series coefficient c_{k} = {coefficient(j, k)}")
trial = np.zeros(len(Jz))
trial[product_index(j1, j2, j1, j - j1)] = 1.0
pairs = [(1.5, -1.0), (0.5, 0.0), (-0.5, 1.0)]
positions = [product_index(j1, j2, *pair) for pair in pairs]
print("Amplitude order (m1,m2):", pairs)
residuals = []
for last in range(3):
    partial = series(Jp, j, last) @ trial
    residuals.append(np.linalg.norm(Jp @ partial))
    shown = ", ".join(f"{partial[p]:.6f}" for p in positions)
    print(f"Partial sum through k={last}: {shown}")
    print(f"  norm of J+ on it: {residuals[-1]:.6f}")
assert residuals[0] > 0.1 and residuals[1] > 0.1 and residuals[2] < TOL
norm2 = partial @ partial
state = partial / sqrt(norm2)
print(f"Squared norm of projected trial: {norm2:.6f}")
print("Normalized |1/2,1/2>:", ", ".join(f"{state[p]:.6f}" for p in positions))
print("Its probabilities:", ", ".join(f"{state[p]**2:.6f}" for p in positions))
lowered = norm_factor(j, -0.5) * Jm @ state
assert abs(lowered @ lowered - 1) < TOL
low_pairs = [(0.5, -1.0), (-0.5, 0.0), (-1.5, 1.0)]
print("Lowered-state order (m1,m2):", low_pairs)
print("Normalized |1/2,-1/2>:", ", ".join(
    f"{lowered[product_index(j1, j2, *pair)]:.6f}" for pair in low_pairs))

# Three spins one-half: a repeated doublet
Jp, Jm, Jz = total((0.5, 0.5, 0.5))
P = series(Jp, 0.5, 3) @ weight_space(Jz, 0.5)
labels = {"aab": 1, "aba": 2, "baa": 4}  # a: up, b: down
print("Example 2: three spins 1/2, a = up, b = down")
print("Amplitude order: aab, aba, baa")
images = {}
for name in ("aab", "aba"):
    images[name] = P[:, labels[name]]
    shown = ", ".join(f"{images[name][i]:.6f}" for i in labels.values())
    print(f"Projected {name}: {shown}")
    print(f"  squared norm: {images[name] @ images[name]:.6f}")
u, v = images["aab"], images["aba"]
overlap = u @ v / (np.linalg.norm(u) * np.linalg.norm(v))
rank = np.linalg.matrix_rank(np.column_stack([u, v]), tol=1e-9)
assert rank == 2 and abs(overlap) > 0.1
print(f"Overlap of the normalized projected states: {overlap:.6f}")
print("Number of independent doublets from these trials:", rank)
print(f"Trace of P_1/2 (number of doublets): {np.trace(P):.6f}")

# The series for j = 3/2 used on the wrong weight, M = 1/2
wrong = series(Jp, 1.5, 3) @ weight_space(Jz, 0.5)
symmetric = np.zeros(8)
symmetric[list(labels.values())] = 1 / sqrt(3)
factor = symmetric @ wrong @ symmetric
assert close(wrong @ symmetric, factor * symmetric)
assert not close(wrong @ wrong, wrong)
print(f"j=3/2 series on |3/2,1/2>, eigenvalue: {factor:.6f}")
print("finished without a failed check")
```

Printed output:

```
All quantities below are dimensionless (hbar = 1)
Projector cases tested: 16
Coupling coefficients compared with sympy: 135
Largest coefficient difference below 1e-9: True
Example 1: j1 = 1.5, j2 = 1.0, j = 0.5
Trial: m1 = 1.5, m2 = -1.0
Series coefficient c_0 = 1
Series coefficient c_1 = -1/3
Series coefficient c_2 = 1/24
Amplitude order (m1,m2): [(1.5, -1.0), (0.5, 0.0), (-0.5, 1.0)]
Partial sum through k=0: 1.000000, 0.000000, 0.000000
  norm of J+ on it: 1.414214
Partial sum through k=1: 0.333333, -0.816497, 0.000000
  norm of J+ on it: 1.490712
Partial sum through k=2: 0.500000, -0.408248, 0.288675
  norm of J+ on it: 0.000000
Squared norm of projected trial: 0.500000
Normalized |1/2,1/2>: 0.707107, -0.577350, 0.408248
Its probabilities: 0.500000, 0.333333, 0.166667
Lowered-state order (m1,m2): [(0.5, -1.0), (-0.5, 0.0), (-1.5, 1.0)]
Normalized |1/2,-1/2>: 0.408248, -0.577350, 0.707107
Example 2: three spins 1/2, a = up, b = down
Amplitude order: aab, aba, baa
Projected aab: 0.666667, -0.333333, -0.333333
  squared norm: 0.666667
Projected aba: -0.333333, 0.666667, -0.333333
  squared norm: 0.666667
Overlap of the normalized projected states: -0.500000
Number of independent doublets from these trials: 2
Trace of P_1/2 (number of doublets): 2.000000
j=3/2 series on |3/2,1/2>, eigenvalue: 0.400000
finished without a failed check
```
